# Faber-Ziman weights for neutron scattering from equiatomic GeTe: a numerical check

```python
# Result under test: for a binary compound the normalized coherent neutron
# structure factor is S = sum over a<=b of w_ab * S_ab, with Faber-Ziman weights
#   w_ab = (2 - delta_ab) c_a c_b b_a b_b / <b>^2,   <b> = sum_a c_a b_a.
# c_a: atomic fraction, b_a: coherent scattering length (fm),
# S_ab: partial structure factor, which tends to 1 without correlations.
# For equiatomic GeTe the weights should round to 0.343, 0.485 and 0.172.
# Lengths in the structural model are in nm, wave numbers in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

B_GE, B_TE = 8.185, 5.80
LABELS = ("Ge-Ge", "Ge-Te", "Te-Te")


def weights(c_ge, b_ge, b_te):
    mean_b = c_ge * b_ge + (1 - c_ge) * b_te
    f_ge = c_ge * b_ge / mean_b
    f_te = (1 - c_ge) * b_te / mean_b
    return np.array([f_ge**2, 2 * f_ge * f_te, f_te**2])


w = weights(0.5, B_GE, B_TE)
assert np.all(np.abs(w - np.array([0.343, 0.485, 0.172])) < 0.0005)

rng = np.random.default_rng(7)
CELL = 0.60          # rough cubic cell edge, nm
REPEAT = 3
BOX = CELL * REPEAT


def make_box(swaps, rms):
    """Rock-salt-like periodic box with antisite pairs and displacements."""
    n = 2 * REPEAT
    grid = np.array([(i, j, k) for i in range(n)
                     for j in range(n) for k in range(n)])
    is_ge = grid.sum(axis=1) % 2 == 0
    ge_sites = rng.choice(np.flatnonzero(is_ge), swaps, replace=False)
    te_sites = rng.choice(np.flatnonzero(~is_ge), swaps, replace=False)
    is_ge[ge_sites] = False
    is_ge[te_sites] = True
    positions = grid * CELL / 2 + rng.normal(0, rms, grid.shape)
    return positions, is_ge


def pair_partial(pos_a, pos_b, same, n_atoms, q):
    """Partial structure factor from an explicit sum over distinct pairs."""
    phase_a, phase_b = pos_a @ q.T, pos_b @ q.T
    total = np.cos(phase_a[:, None, :] - phase_b[None, :, :]).sum(axis=(0, 1))
    if same:
        total = total - len(pos_a)       # remove each atom paired with itself
    return 1 + total * n_atoms / (len(pos_a) * len(pos_b))


# Wave vectors allowed by the periodic box, zero excluded
index = rng.integers(-12, 13, size=(300, 3))
index = index[np.any(index != 0, axis=1)]
q_vectors = 2 * np.pi / BOX * index

SWAPS, RMS = 11, 0.010
boxes = [make_box(SWAPS, RMS), make_box(30, 0.020)]
fits = []
for positions, is_ge in boxes:
    n_atoms = len(positions)
    b = np.where(is_ge, B_GE, B_TE)
    # Total intensity from the scattering amplitude, not from pairs
    amplitude = np.exp(1j * positions @ q_vectors.T).T @ b
    intensity = np.abs(amplitude)**2 / n_atoms
    laue = np.mean(b**2) - np.mean(b)**2
    s_total = (intensity - laue) / np.mean(b)**2
    ge, te = positions[is_ge], positions[~is_ge]
    partials = np.column_stack([
        pair_partial(ge, ge, True, n_atoms, q_vectors),
        pair_partial(ge, te, False, n_atoms, q_vectors),
        pair_partial(te, te, True, n_atoms, q_vectors)])
    fit, _, rank, _ = np.linalg.lstsq(partials, s_total, rcond=None)
    assert rank == 3
    assert np.allclose(fit, w, atol=1e-8)
    assert abs(fit.sum() - 1) < 1e-8
    fits.append(fit)

# Isotope and spin disorder: enumerate every assignment b_a +/- s_a on 8 atoms.
# Rough incoherent cross sections in barn; 1 barn = 100 fm^2.
INC_GE, INC_TE = 0.2, 0.1
spread_ge = np.sqrt(100 * INC_GE / (4 * np.pi))
spread_te = np.sqrt(100 * INC_TE / (4 * np.pi))
positions, is_ge = boxes[0]
cluster = np.vstack([positions[is_ge][:4], positions[~is_ge][:4]])
mean_b8 = np.repeat([B_GE, B_TE], 4)
spread8 = np.repeat([spread_ge, spread_te], 4)
signs = 1 - 2 * ((np.arange(256)[:, None] >> np.arange(8)) & 1)
waves = np.exp(1j * cluster @ q_vectors[:6].T)
averaged = np.mean(np.abs((mean_b8 + signs * spread8) @ waves)**2, axis=0) / 8
coherent = np.abs(mean_b8 @ waves)**2 / 8
flat = 0.5 * spread_ge**2 + 0.5 * spread_te**2
assert np.allclose(averaged - coherent, flat, atol=1e-9)

# Orientation average of cos(Q.r) for an isotropic sample
for x in (0.7, 9.0, 21.0):
    average = 0.5 * quad(lambda u: np.cos(x * u), -1, 1)[0]
    assert abs(average - np.sin(x) / x) < 1e-9

# First-shell area: direct weighted neighbour sum against coordination numbers
CUTOFF = 0.36
delta = positions[:, None, :] - positions[None, :, :]
delta -= BOX * np.round(delta / BOX)
distance = np.linalg.norm(delta, axis=2)
near = (distance < CUTOFF) & ~np.eye(len(positions), dtype=bool)
b = np.where(is_ge, B_GE, B_TE)
area_direct = b @ near @ b / len(b) / np.mean(b)**2
coordination = np.array([
    near[np.ix_(is_ge, is_ge)].sum() / is_ge.sum(),
    near[np.ix_(is_ge, ~is_ge)].sum() / is_ge.sum(),
    near[np.ix_(~is_ge, ~is_ge)].sum() / (~is_ge).sum()])
area_parts = w * coordination / 0.5
assert abs(area_parts.sum() - area_direct) < 1e-9
neighbour_share = coordination * np.array([0.5, 1.0, 0.5])
neighbour_share /= neighbour_share.sum()
area_share = area_parts / area_parts.sum()

# Sizes of neglected effects; experimental settings are rough typical values
shift_comp = weights(0.51, B_GE, B_TE) - w
ERR_GE, ERR_TE = 0.02, 0.03
shift_b = weights(0.5, B_GE + ERR_GE, B_TE - ERR_TE) - w
WAVELENGTH, Q_REF, THICKNESS = 0.05, 100.0, 5.0   # nm, 1/nm, mm
k0 = 2 * np.pi / (WAVELENGTH * 1e-9)
energy = (const.hbar * k0)**2 / (2 * const.m_n)
recoil = [(const.hbar * Q_REF * 1e9)**2 / (2 * mass * const.atomic_mass)
          for mass in (72.63, 127.60)]
density = len(positions) / BOX**3
sigma_coh = 4 * np.pi * 0.5 * (B_GE**2 + B_TE**2) / 100
sigma_inc = 0.5 * (INC_GE + INC_TE)
ABS_GE, ABS_TE = 2.0, 5.0                        # rough, barn at 0.18 nm
sigma_abs = 0.5 * (ABS_GE + ABS_TE) * WAVELENGTH / 0.18
path = density * 1e-10 * THICKNESS * 1e6         # atoms per barn
scatter_probability = 1 - np.exp(-path * (sigma_coh + sigma_inc))
absorb_probability = 1 - np.exp(-path * sigma_abs)
xray = weights(0.5, 32, 52)


def show(label, values, digits=4):
    text = "  ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {text}")


mean_b = 0.5 * (B_GE + B_TE)
print("Triples are ordered", ", ".join(LABELS))
show("b Ge, b Te (fm)", [B_GE, B_TE], 3)
show("Mean b (fm)", mean_b)
show("Mean b squared, <b>^2 (fm^2)", mean_b**2)
show("Mean of b^2 (fm^2)", 0.5 * (B_GE**2 + B_TE**2))
show("Laue term (fm^2)", laue)
show("Laue term / <b>^2", laue / mean_b**2)
show("Fractions f Ge, f Te", [B_GE / (2 * mean_b), B_TE / (2 * mean_b)], 5)
show("Weights", w, 5)
show("Sum of weights", w.sum(), 5)
show("Ge-Te weight, one order only", w[1] / 2, 5)
show("Weights fitted, box 1", fits[0], 5)
show("Weights fitted, box 2", fits[1], 5)
show("X-ray weights at Q=0 (from Z)", xray)
print("Model box 1: atoms", len(positions), " antisite pairs", SWAPS)
show("Cell edge, rms shift per axis, cutoff (nm)", [CELL, RMS, CUTOFF], 3)
print("Box 2: antisite pairs 30, rms shift per axis 0.020 nm")
show("Number density (1/nm^3)", density, 2)
show("Coordination N_ab (b around a)", coordination, 3)
show("Share of neighbour pairs", neighbour_share)
show("Peak area parts (atoms)", area_parts, 3)
show("Peak area total, direct sum (atoms)", [area_parts.sum(), area_direct], 3)
show("Share of peak area", area_share)
show("(b Ge / b Te)^2", (B_GE / B_TE)**2, 3)
show("Weight shift, 51 at% Ge", shift_comp)
show("Assumed errors of b Ge, b Te (fm)", [ERR_GE, ERR_TE], 2)
show("Weight shift, b errors opposed", shift_b)
show("Rough incoherent sigma Ge, Te (barn)", [INC_GE, INC_TE], 1)
show("Mean coherent sigma (barn)", sigma_coh, 2)
show("Incoherent / coherent", sigma_inc / sigma_coh, 3)
show("Rough wavelength (nm)", WAVELENGTH, 2)
show("Neutron energy (meV)", energy / const.e * 1e3, 1)
show("Recoil at Q=100/nm, Ge, Te (meV)", np.array(recoil) / const.e * 1e3, 2)
show("Recoil / neutron energy, Ge, Te", np.array(recoil) / energy)
show("Rough absorption Ge, Te at 0.18 nm (barn)", [ABS_GE, ABS_TE], 1)
show("Sample thickness (mm)", THICKNESS, 1)
show("Scattering probability in sample", scatter_probability, 3)
show("Absorption probability in sample", absorb_probability, 3)
print("verified")
```

It prints:

```
Triples are ordered Ge-Ge, Ge-Te, Te-Te
b Ge, b Te (fm): 8.185  5.800
Mean b (fm): 6.9925
Mean b squared, <b>^2 (fm^2): 48.8951
Mean of b^2 (fm^2): 50.3171
Laue term (fm^2): 1.4221
Laue term / <b>^2: 0.0291
Fractions f Ge, f Te: 0.58527  0.41473
Weights: 0.34254  0.48546  0.17200
Sum of weights: 1.00000
Ge-Te weight, one order only: 0.24273
Weights fitted, box 1: 0.34254  0.48546  0.17200
Weights fitted, box 2: 0.34254  0.48546  0.17200
X-ray weights at Q=0 (from Z): 0.1451  0.4717  0.3832
Model box 1: atoms 216  antisite pairs 11
Cell edge, rms shift per axis, cutoff (nm): 0.600  0.010  0.360
Box 2: antisite pairs 30, rms shift per axis 0.020 nm
Number density (1/nm^3): 37.04
Coordination N_ab (b around a): 1.074  4.926  1.074
Share of neighbour pairs: 0.0895  0.8210  0.0895
Peak area parts (atoms): 0.736  4.783  0.369
Peak area total, direct sum (atoms): 5.888  5.888
Share of peak area: 0.1250  0.8123  0.0628
(b Ge / b Te)^2: 1.992
Weight shift, 51 at% Ge: 0.0114  -0.0035  -0.0079
Assumed errors of b Ge, b Te (fm): 0.02  0.03
Weight shift, b errors opposed: 0.0022  -0.0006  -0.0015
Rough incoherent sigma Ge, Te (barn): 0.2  0.1
Mean coherent sigma (barn): 6.32
Incoherent / coherent: 0.024
Rough wavelength (nm): 0.05
Neutron energy (meV): 327.2
Recoil at Q=100/nm, Ge, Te (meV): 2.88  1.64
Recoil / neutron energy, Ge, Te: 0.0088  0.0050
Rough absorption Ge, Te at 0.18 nm (barn): 2.0  5.0
Sample thickness (mm): 5.0
Scattering probability in sample: 0.113
Absorption probability in sample: 0.018
verified
```
